# Thomas-Fermi scaling and the compressed atom

**Student:** I want the pressure of strongly compressed copper, and of iron beside it. The claim is that one curve serves both, and that $K'$ tends to $5/3$ from above. Which model is that?

**Lecturer:** The nonrelativistic Thomas-Fermi cell at zero temperature. Each atom has volume $V$ and is replaced by a neutral sphere of radius $R$, with $V=4\pi R^3/3$. A fixed point nucleus of charge $Ze$ sits at the centre, and $Z$ electrons surround it. Neutral spherical cells exert no electrostatic force on each other. Locally the electrons are a uniform, spin-unpolarised, degenerate gas. I write

$$n=\frac ZV,\qquad q^2=\frac{e^2}{4\pi\varepsilon_0},\qquad \varepsilon_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m},$$

where $n$ is the mean electron density and $m$ the electron mass. The bulk modulus is $K=-V\,dP/dV$, and $K'=dK/dP$. The claim has three parts:

$$P=Z^{10/3}\varphi(ZV),$$

$$P\simeq\frac{(3\pi^2)^{2/3}\hbar^2}{5m}\,n^{5/3}-\frac{3}{10}\left(\frac{4\pi}{3}\right)^{1/3}Z^{2/3}q^2n^{4/3}\qquad(ZV\to0),$$

and $K'\to5/3$ from above in the same limit.

**Student:** Two terms of opposite sign. What measures their ratio?

**Lecturer:** A Coulomb energy over the Fermi energy:

$$\lambda=\frac{Zq^2}{R\,\varepsilon_F}=\frac{2mq^2}{\hbar^2}\,\frac{(4\pi/3)^{1/3}}{(3\pi^2)^{2/3}}\,(ZV)^{1/3}.$$

It depends on $Z$ and $V$ through their product, and it vanishes as $ZV\to0$.

## First derivation: minimise the energy

**Lecturer:** A uniform gas has kinetic energy $3\varepsilon_F/5$ per electron. Put $r=Rx$ and let the local density be $n f(\mathbf x)$. Angle brackets denote the average over the unit ball, so $\langle f\rangle=1$. The cell energy is the minimum over $f\ge0$ of kinetic plus Coulomb energy:

$$E=Z\varepsilon_F\,G(\lambda),\qquad G(\lambda)=\min_f\left\{\tfrac35\langle f^{5/3}\rangle-\lambda W[f]\right\},$$

$$W[f]=\left\langle\frac fx\right\rangle-\frac12\left\langle\!\left\langle\frac{f(\mathbf x)f(\mathbf x')}{|\mathbf x-\mathbf x'|}\right\rangle\!\right\rangle .$$

The double bracket averages over both points.

**Student:** Where is the scaling?

**Lecturer:** In the prefactor. $Z\varepsilon_F$ is a constant times $Z^{5/3}V^{-2/3}=Z^{7/3}(ZV)^{-2/3}$, and $\lambda$ depends on $ZV$. Hence $E=Z^{7/3}\eta(ZV)$ for some function $\eta$. Differentiating,

$$P=-\frac{dE}{dV}=-Z^{10/3}\eta'(ZV)=Z^{10/3}\varphi(ZV),\qquad \varphi=-\eta'.$$

This step used no smallness of $V$.

**Student:** For the asymptote you will now insert a uniform density. But the nuclear attraction diverges at the centre. Why should uniform be allowed?

**Lecturer:** Uniform $f=1$ is a legitimate trial function, so it gives an upper bound. The average of $1/x$ is $3/2$. A uniform unit ball of unit charge has the potential $(3-x^2)/2$ inside, whose average is $6/5$. So $W[1]=3/2-3/5=9/10$, and

$$G(\lambda)\le\tfrac35-\tfrac{9}{10}\lambda .$$

**Student:** An upper bound doesn't settle the value.

**Lecturer:** Then we need a lower bound. Expand $W$ about $f=1$:

$$W[f]=\tfrac{9}{10}+\langle(f-1)g\rangle-\tfrac12D,\qquad g(x)=\frac1x+\frac{x^2}{2}-\frac32 .$$

Here $D$ is the double Coulomb average of $f-1$. It is nonnegative because it is proportional to an electrostatic field energy. Dropping it lowers the expression to be minimised. With $\langle f\rangle=1$,

$$G\ge-\tfrac9{10}\lambda+1+\lambda\langle g\rangle+\min_f\left\langle\tfrac35f^{5/3}-(1+\lambda g)f\right\rangle .$$

On $0<x\le1$ the function $g$ falls to $g(1)=0$, so $g\ge0$. Minimise at each point separately, which can only lower the result further. The minimum is at $f^{2/3}=1+\lambda g$, and its value is $-\tfrac25(1+\lambda g)^{5/2}$. Taylor's theorem gives, for $w\ge0$,

$$(1+w)^{5/2}\le1+\tfrac52w+\tfrac{15}8w^2\sqrt{1+w}.$$

With $w=\lambda g$ the terms in $\langle g\rangle$ cancel. For $\lambda\le1$ there remains

$$G(\lambda)\ge\tfrac35-\tfrac9{10}\lambda-C\lambda^2,\qquad C=\tfrac34\left\langle g^2\sqrt{1+g}\right\rangle .$$

**Student:** And the divergence at the nucleus?

**Lecturer:** Near $x=0$ the integrand of $C$, including the volume factor $x^2$, grows as $x^{-1/2}$. That is integrable, so $C$ is finite; its value is 1.96. The two bounds pin $G$ down to order $\lambda^2$.

**Student:** Pressure needs a derivative. Two functions can be close and have very different slopes.

**Lecturer:** Concavity handles that. $G$ is a minimum of functions that are linear in $\lambda$, so it is concave. Its slope at $\lambda$ lies below the chord from $0$ to $\lambda$ and above the chord from $\lambda$ to $2\lambda$. Inserting the bounds, for $2\lambda\le1$,

$$-\tfrac9{10}-4C\lambda\le G'(\lambda)\le-\tfrac9{10}.$$

Since $\varepsilon_F\propto V^{-2/3}$ and $\lambda\propto V^{1/3}$,

$$P=n\varepsilon_F\left[\tfrac23G-\tfrac13\lambda G'\right]
=n\varepsilon_F\left[\tfrac25-\tfrac3{10}\lambda+O(\lambda^2)\right].$$

The first term is $\tfrac25n\varepsilon_F=(3\pi^2)^{2/3}\hbar^2n^{5/3}/(5m)$. The second is $-\tfrac3{10}nZq^2/R$. Inserting $1/R=(4\pi n/3Z)^{1/3}$ turns it into the stated Coulomb term.

## Second derivation: balance the forces

**Student:** Can I get this without an energy functional? I would like a check that doesn't share the averages of $W$.

**Lecturer:** Yes, from the force on the wall. A degenerate gas of density $n_e$ and local Fermi energy $\varepsilon$ has pressure $p=\tfrac25n_e\varepsilon$, two thirds of its kinetic energy density. Let an electron at radius $r$ have potential energy $-u(r)$, with $u(R)=0$. Force balance reads

$$\frac{dp}{dr}=n_e\frac{du}{dr}.$$

Because $\varepsilon\propto n_e^{2/3}$, we have $dp=n_e\,d\varepsilon$. So $\varepsilon-u$ is constant. Denote values at the wall by the subscript $R$:

$$n_e(r)=n_R\left(1+\frac{u(r)}{\varepsilon_R}\right)^{3/2}.$$

The cell is neutral, so the electric field vanishes at $R$ and the wall carries the gas pressure alone:

$$P=\tfrac25n_R\varepsilon_R .$$

**Student:** So everything hangs on the ratio of mean density to wall density.

**Lecturer:** Call it $M=n/n_R$. Let $N(x)$ be the fraction of the electrons inside $x=r/R$, and set $\kappa=Zq^2/(R\varepsilon_R)$. Gauss's law gives

$$\frac{u}{\varepsilon_R}=\kappa v(x),\qquad v(x)=\int_x^1\frac{1-N(t)}{t^2}\,dt,\qquad 0\le v\le\frac1x .$$

The definition of $M$ then becomes

$$M=\left\langle(1+\kappa v)^{3/2}\right\rangle .$$

**Student:** But $N$ depends on the density you are trying to find.

**Lecturer:** For small $\kappa$ that dependence is weak, and the bound on $v$ proves it. For $\kappa\le1$ the excess $(1+\kappa v)^{3/2}-1$ is at most a constant times $\kappa x^{-3/2}$. Integrating with the volume factor, $N$ differs from $x^3$ by at most a constant times $\kappa x^{3/2}$. Inserting this in the integral for $v$,

$$v(x)=\int_x^1\frac{1-t^3}{t^2}\,dt+O(\kappa)=g(x)+O(\kappa)$$

uniformly in $x$. The average of $g$ is $3/2+3/10-3/2=3/10$. Taylor's theorem also gives

$$0\le(1+w)^{3/2}-1-\tfrac32w\le\tfrac38w^2\qquad(w\ge0),$$

and $\langle v^2\rangle\le\langle x^{-2}\rangle=3$. Therefore

$$M=1+\tfrac32\kappa\cdot\tfrac3{10}+O(\kappa^2)=1+\tfrac9{20}\kappa+O(\kappa^2).$$

**Student:** Your small parameter is now $\kappa$, not $\lambda$.

**Lecturer:** They are related by $\lambda=\kappa M^{-2/3}$, so they agree to leading order. The wall pressure scales as $n_R^{5/3}$, hence

$$P=\tfrac25n\varepsilon_F\,M^{-5/3}=\tfrac25n\varepsilon_F\left[1-\tfrac34\lambda+O(\lambda^2)\right].$$

That is the same asymptote. The scaling appears too: $M$ is a function of $\lambda$, therefore of $ZV$, and $n\varepsilon_F$ is a constant times $Z^{10/3}(ZV)^{-5/3}$.

## The slope of the bulk modulus

**Student:** Now $K'$. The Coulomb term lowers the pressure. Shouldn't it also pull $K'$ below $5/3$?

**Lecturer:** It lowers both derivatives in the quotient, but by different fractions. Let $s=\tfrac34\lambda$ be the magnitude of the Coulomb term divided by the first term. At fixed $Z$, $s\propto n^{-1/3}$. For the two-term pressure,

$$K=n\frac{dP}{dn},\qquad
K'=\frac{dK/dn}{dP/dn}=\frac{25-16s}{15-12s}=\frac53+\frac4{15}s+O(s^2).$$

The denominator loses the larger fraction, $4s/5$ against $16s/25$. So the quotient rises, and $5/3$ is approached from above.

**Student:** You differentiated an asymptotic formula twice. That can fail if the remainder oscillates.

**Lecturer:** Here the second route supplies the missing control. The equation for $v$ is a contraction for small $\kappa$: changing $v$ by a bounded amount changes its right-hand side by $O(\kappa)$ times that amount. The implicit function theorem lets us apply $\mathcal D=\kappa\,d/d\kappa$. Then

$$\mathcal D(1+\kappa v)^{3/2}=\tfrac32\kappa(v+\mathcal Dv)\sqrt{1+\kappa v}.$$

This gives a linear equation for $\mathcal Dv$, with a source of order $\kappa$ and a feedback of order $\kappa$. So $\mathcal Dv=O(\kappa)$, and a second application gives $\mathcal D^2v=O(\kappa)$. The remainder in $M$ behaves likewise: with $h(w)=(1+w)^{3/2}-1-\tfrac32w$, both $wh'$ and $w(wh')'$ are bounded by a constant times $w^2$. Its order $\kappa^2$ therefore survives two derivatives. The expansion of $K'$ holds for the full Thomas-Fermi cell.

## Copper and iron

**Student:** Put in numbers. Copper has $Z=$ 29 and iron $Z=$ 26.

**Lecturer:** At equal $ZV$ the two cells have the same $s$, and the copper pressure is 1.44 times the iron pressure. At equal mean electron density, $s\propto Z^{2/3}$, so copper has the larger correction. I choose three densities as conditions for the model. The last column is a relativistic measure that I derive next.

| $n$ (nm⁻³) | $s$, iron | $s$, copper | $4s/15$, copper | $5x_F^2/14$ |
|---|---|---|---|---|
| 10⁶ | 0.419 | 0.451 | 0.120 | 0.00510 |
| 10⁷ | 0.194 | 0.209 | 0.0558 | 0.0237 |
| 10⁸ | 0.0903 | 0.0971 | 0.0259 | 0.110 |

**Student:** The correction falls slowly. Can't I just compress further until it is gone?

**Lecturer:** In the nonrelativistic model you can: a thousandfold density reduces $s$ tenfold. But the premise needs a small $x_F=\hbar k_F/(mc)$, where $k_F=(3\pi^2n)^{1/3}$. For a uniform gas the pressure is the momentum flux, with electron speed $(p/m)/\sqrt{1+p^2/(m^2c^2)}$. Relative to the nonrelativistic result this gives

$$5\int_0^1\frac{t^4\,dt}{\sqrt{1+x_F^2t^2}}=1-\frac5{14}x_F^2+O(x_F^4).$$

The leading relativistic term lowers the pressure by the fraction in the last column.

**Student:** In the bottom row it exceeds your Coulomb correction!

**Lecturer:** Yes, for both metals, while in the first two rows it is smaller. The competition has a simple form. Substituting $R$ and $\varepsilon_F$ in $s$,

$$s\,x_F=\frac32\left(\frac4{9\pi}\right)^{1/3}\alpha Z^{2/3},$$

where $\alpha=q^2/(\hbar c)$ is the fine-structure constant. The density has dropped out. For copper the product is 0.0538, and for either metal the larger of $s$ and $x_F$ is at least the square root of its product $s\,x_F$, whatever the density. The limit $ZV\to0$ is thus a statement about the nonrelativistic model.

## What each route assumes

**Student:** Then which assumptions are shared, and which belong to one route?

**Lecturer:** Both routes assume:

- zero temperature and fixed point nuclei;
- neutral spherical cells;
- a local, spin-unpolarised, nonrelativistic electron gas;
- the mean electrostatic field, without exchange, correlation or density-gradient energies.

The energy route adds that the equilibrium density minimises the total energy and that $P=-dE/dV$. It proves the asymptote by a trial density, the positivity of the Coulomb energy and concavity. It never solves for the density.

The force route adds local mechanical balance and identifies $P$ with the momentum flux at a field-free wall. It needs no total energy, but it must control the self-consistent density. In return it justifies the two derivatives behind $K'$.

**Student:** So the factor $3/10$ in the Coulomb pressure arises twice, by different means.

**Lecturer:** Yes. In the first route it is one third of $9/10$, because the uniform-cell Coulomb energy varies as $V^{-1/3}$. In the second it comes from the drop of density at the wall: the fraction $\tfrac53\cdot\tfrac9{20}\lambda=\tfrac34\lambda$, multiplied by $\tfrac25n\varepsilon_F$, gives $\tfrac3{10}\lambda n\varepsilon_F$.